# Mass maximum of an alloy under a growing and evaporating chromia scale

## Problem

A flat alloy specimen is oxidized at high temperature in flowing, oxygen-bearing gas. It forms a dense, adherent scale of Cr₂O₃ with thickness \(x\) and density \(\rho\). Growth alone would thicken the scale at the parabolic rate \(k_d/x\). At the same time its outer surface evaporates, as CrO₃, at a constant rate \(k_s\), measured as thickness of oxide removed per unit time. Hence

\[
\frac{dx}{dt}=\frac{k_d}{x}-k_s ,\qquad x(0)=0 .
\]

Let \(M(t)\) be the change in specimen mass per unit area, where the specimen is the alloy together with its attached scale. All oxygen taken up forms chromia, nothing spalls, and \(k_d\) and \(k_s\) are constant.

(a) Find the limiting thickness \(x_L\) and the relation between thickness and time.

(b) Show that \(M\) has a single maximum, reached when the scale is about 31.6 percent as thick as its limit.

(c) Find the time and the height of the maximum. How sharply can weighing locate it?

(d) When does the mass gain return to zero, and at what rate does the specimen finally lose mass?

(e) How does the answer to (b) change if the growth rate is \(k/x^m\) instead of \(k_d/x\)?

(f) Evaluate the results for a 1 mm sheet of ferritic steel with 22 wt% Cr at 1273 K. Take \(k_d=0.30\) µm²/h, \(k_s=0.010\) µm/h and \(\rho=5.2\) g/cm³. Estimate the main effects that the model leaves out.

If the growth rate is written \(k_p/(2x)\), then \(k_d=k_p/2\). The algebra contains no electromagnetic or quantum constants, so it reads the same in atomic units as in any other consistent set.

## Solution

### (a) Thickness

The thickness stops changing when growth balances evaporation, \(k_d/x=k_s\), so

\[
x_L=\frac{k_d}{k_s}.
\]

Measure thickness in units of this limit, \(u=x/x_L\), and define the time \(\tau=x_L/k_s=k_d/k_s^2\). Since \(k_d/x=k_s/u\), the rate equation becomes

\[
\frac{du}{dt}=\frac{1}{x_L}\left(\frac{k_s}{u}-k_s\right)=\frac{1}{\tau}\,\frac{1-u}{u}.
\]

The right-hand side is positive for \(0<u<1\), so the scale thickens steadily. Separating the variables and writing \(v/(1-v)=-1+1/(1-v)\) gives

\[
\frac{t}{\tau}=\int_0^u\frac{v\,dv}{1-v}=-u-\ln(1-u). \tag{1}
\]

The infinite growth rate at zero thickness does no harm, because the integrand vanishes there. For small \(u\), the expansion \(-\ln(1-u)=u+u^2/2+\dots\) leaves \(t/\tau\approx u^2/2\), or \(x^2\approx 2k_dt\), which is parabolic growth without evaporation. As \(u\to1\) the logarithm diverges, so the limiting thickness is approached but not reached in finite time.

### (b) The mass maximum

The thickness equation counts oxide, whereas a balance weighs alloy and oxide together. The two processes must therefore be followed atom by atom.

Growth produces oxide mass at the rate \(\rho k_d/x\) per unit area. The chromium in this oxide was already part of the specimen, and moving it from alloy to scale does not change the weight. The gain is the oxygen alone, \(f\rho k_d/x\), where \(f\) is the oxygen mass fraction of chromia:

\[
f=\frac{3m_{\rm O}}{2m_{\rm Cr}+3m_{\rm O}}
=\frac{3(15.999)}{2(51.996)+3(15.999)}=0.3158 .
\]

Evaporation follows the reaction

\[
\mathrm{Cr_2O_3}+\tfrac32\,\mathrm{O_2}\rightarrow 2\,\mathrm{CrO_3}.
\]

For each formula unit of oxide, the gas supplies three oxygen atoms and carries away two chromium and six oxygen atoms. The specimen has lost two chromium and three oxygen atoms, the mass of one unit of Cr₂O₃. The additional oxygen in the vapour came from the gas and cancels. The loss rate is therefore \(\rho k_s\), and

\[
\frac{dM}{dt}=\rho\left(f\,\frac{k_d}{x}-k_s\right)=\rho k_s\left(\frac{f}{u}-1\right). \tag{2}
\]

This is positive for \(u<f\), zero at \(u=f\) and negative for \(u>f\). By part (a), \(u\) rises steadily from 0 towards 1, so it passes the value \(f\) once, at a finite time. The mass therefore has a single maximum, at

\[
x_{\rm peak}=f\,x_L\approx0.316\,x_L .
\]

The reason for the early peak is that each newly formed unit of oxide adds only its oxygen to the specimen, while each evaporated unit removes metal as well. To hold the mass steady, oxide must form \(1/f\approx3.17\) times as fast as it evaporates. The scale is then still thickening, at the rate \((1/f-1)k_s\approx2.17\,k_s\). A falling mass is thus no sign that the scale has begun to thin.

The condition \(x=fk_d/k_s\) involves only the current thickness and rates. A specimen that starts with a scale thinner than \(fx_L\) still peaks at the same thickness, though sooner. If the initial scale is thicker than \(fx_L\) but thinner than \(x_L\), equation (2) is negative from the start, and the specimen only loses mass.

The result can be tested without using \(f\) or equation (2). The thickness equation was integrated numerically together with a ledger of the oxygen atoms taken from the gas and the CrO₃ molecules carried away. For \(k_d=0.30\) µm²/h and \(k_s=0.010\) µm/h, the mass so obtained peaked at \(x/x_L=0.3158\).

### (c) Time, height and sharpness of the maximum

Setting \(u=f\) in equation (1) gives

\[
t_{\rm peak}=\tau\left[-f-\ln(1-f)\right]=0.0637\,\tau .
\]

To find the mass itself, use the thickness equation in the form \(k_d/x=dx/dt+k_s\). Equation (2) becomes

\[
\frac{dM}{dt}=\rho\left[f\frac{dx}{dt}-(1-f)k_s\right],
\]

and integration from a bare surface gives

\[
M=\rho\left[f x-(1-f)k_s t\right]. \tag{3}
\]

The first term is the oxygen held in the remaining scale. The second is the metal carried away in the vapour. Now insert \(k_st=x_L\,t/\tau\) and equation (1):

\[
\frac{M}{\rho x_L}=fu+(1-f)\left[u+\ln(1-u)\right]=u+(1-f)\ln(1-u). \tag{4}
\]

The derivative with respect to \(u\) is \(1-(1-f)/(1-u)\). It vanishes at \(u=f\), in agreement with part (b). The peak gain is

\[
M_{\rm peak}=\rho x_L\left[f+(1-f)\ln(1-f)\right]=0.0561\,\rho x_L .
\]

Since \(x_L=k_d/k_s\) and \(\tau=k_d/k_s^2\), weaker evaporation at fixed \(k_d\) raises the peak as \(1/k_s\) and delays it as \(1/k_s^2\). In the limit \(k_s\to0\) the maximum moves to infinite time, and ordinary parabolic mass gain remains.

The sharpness follows from the second derivative of equation (4), \(-(1-f)/(1-u)^2\), which equals \(-1/(1-f)\) at the peak. To second order,

\[
M\approx M_{\rm peak}-\rho x_L\,\frac{(u-f)^2}{2(1-f)} .
\]

A drop of 1 percent below the peak gain corresponds to

\[
|u-f|\approx\sqrt{2(0.6842)(0.01)(0.0561)}\approx0.028 .
\]

The gain thus stays within 1 percent of its peak while \(x/x_L\) runs from about 0.288 to 0.343. Weighing determines the height of the maximum much better than its position.

### (d) Return to zero and final loss

Setting \(M=0\) in equation (4) gives

\[
u=-(1-f)\ln(1-u).
\]

One root is the starting point \(u=0\). Because \(M\) rises to a single maximum and then falls without bound as \(u\to1\), there is one other root, found numerically to be \(u_0=0.557\). At this point equation (3) requires \(fx=(1-f)k_st\), so the time is

\[
t_0=\frac{f\,u_0}{1-f}\,\tau .
\]

At late times \(u\to1\), and equation (2) tends to

\[
\frac{dM}{dt}\to-(1-f)\rho k_s .
\]

This is smaller in size than the evaporation rate \(\rho k_s\). The scale is being replaced as fast as it evaporates, and the replacement oxide brings in fresh oxygen at the rate \(f\rho k_s\). The net loss is the metal alone. Anyone who takes the final slope of a mass curve for the full oxide evaporation rate will underestimate \(k_s\) by the factor \(1-f=0.684\).

### (e) Other growth laws

Let the growth rate be \(k/x^m\) with \(m>0\). The limit now satisfies \(x_L^m=k/k_s\). The atom balance does not depend on how growth slows with thickness, so

\[
\frac{dM}{dt}=\rho\left(f\frac{k}{x^m}-k_s\right)=\rho k_s\left[f\left(\frac{x_L}{x}\right)^m-1\right].
\]

The thickness still rises steadily towards \(x_L\), and the single maximum lies at

\[
\frac{x_{\rm peak}}{x_L}=f^{1/m}.
\]

For cubic growth, \(m=2\), the ratio is 0.562. Even the modest change to \(m=1.2\) gives 0.383. The mass balance fixes the growth rate at the peak, which must be \(1/f\) times its final value. The growth law then decides which thickness has that rate. The figure of 31.6 percent therefore belongs to chromia and parabolic growth together.

### (f) Numbers for a ferritic steel sheet

The given rates are rough, illustrative values for a chromia former in dry air flowing at several metres per second. The value of \(k_s\) lies at or above the high end of what gas-transport estimates give, and these vary by more than tenfold with the CrO₃ data used. In slow furnace air evaporation can be about ten times weaker, which would delay the peak about a hundredfold at the same \(k_d\). They yield

\[
x_L=\frac{0.30}{0.010}=30\ \text{µm},\qquad
\tau=\frac{0.30}{(0.010)^2}=3000\ \text{h}.
\]

The maximum is reached at

\[
x_{\rm peak}=0.3158\times30=9.47\ \text{µm},\qquad
t_{\rm peak}=0.0637\times3000=191\ \text{h}.
\]

One micrometre of oxide at 5.2 g/cm³ weighs 0.52 mg/cm². By the peak, \(0.010\times191=1.91\) µm of oxide has evaporated. Equation (3) gives

\[
M_{\rm peak}=0.52\left[0.3158(9.47)-0.6842(1.91)\right]\approx0.88\ \text{mg/cm}^2 .
\]

The gain returns to zero at

\[
t_0=\frac{0.3158\times0.5569}{0.6842}\times3000\approx771\ \text{h},
\]

and the final loss rate is \(0.6842\times0.52\times0.010\) mg/cm²/h, or about 3.6 µg/cm²/h.

The mass gain says little about how much metal has been consumed. At the peak, the chromium taken from each face is

\[
(1-f)\rho(x+k_st)=0.6842\times0.52\times(9.47+1.91)=4.05\ \text{mg/cm}^2 ,
\]

more than four times the measured gain. It is 4.8 percent of the chromium available to each face in a 1 mm sheet with alloy density 7.7 g/cm³.

**Chromium supply.** The model assumes that the alloy can deliver this chromium. Treat the alloy as a half-space with a fixed surface and chromium diffusivity \(D\). An outward flux \(J\) lowers the surface concentration by

\[
\Delta c=\frac{1}{\sqrt{\pi D}}\int_0^t\frac{J(s)\,ds}{\sqrt{t-s}} .
\]

At early times \(x=\sqrt{2k_ds}\), so \(J=(1-f)\rho k_d/x=(1-f)\rho\sqrt{k_d/(2s)}\). Since \(\int_0^t ds/\sqrt{s(t-s)}=\pi\),

\[
\Delta c=(1-f)\rho\sqrt{\frac{\pi k_d}{2D}} ,
\]

which does not depend on time. With a rough \(D=100\) µm²/h, this is 14.4 percent of the initial chromium concentration. Using the actual thickness history, the depletion at the peak is 15.6 percent. It is slightly larger than the early value because evaporation keeps the scale thinner and the flux higher. The fixed surface overstates both figures: the loss of chromium makes the alloy surface recede, and allowing for this lowers the depletion at the peak to about 12 percent. Up to the peak the depletion is thus nearly steady, and a growth constant measured on the same alloy over such times already contains most of its effect. Much later the flux tends to the constant \((1-f)\rho k_s\), for which the integral grows as \(\sqrt t\), so the final loss rate holds only while the alloy can still supply enough chromium. In this sheet the model's loss rate comes within 5 percent of its final value only after about 4300 h, when 29 percent of the chromium has been used. By then \(\sqrt{Dt}\approx650\) µm exceeds the half-thickness, the half-space formula no longer applies, and the surface depletion of the finite sheet (about 27 percent with a receding surface) grows roughly in proportion to time rather than as \(\sqrt t\). The diffusion length \(\sqrt{Dt_{\rm peak}}=138\) µm is well below the half-thickness of 500 µm, which supports the half-space estimate.

**Comparison with real exposures.** Real scales can break several of the assumptions:

- Spallation removes metal and oxygen together. If the scale came off 1 percent of the area at the peak, the loss would be 0.049 mg/cm², or 5.6 percent of the peak gain, because the whole scale then weighs 5.6 times as much as the gain.
- A departure from parabolic growth moves the peak itself. With \(m=1.2\) the ratio rises from 0.316 to 0.383, outside the 1 percent window found in part (c).
- Evaporation depends on gas flow. Halving \(k_s\) at fixed \(k_d\) moves the peak to 18.95 µm and 764 h, but leaves the ratio unchanged.
- A furnace 10 K too hot, with rough activation energies of 2.6 eV for growth and 2.1 eV for evaporation, raises \(x_L\) by 3.6 percent and shortens \(t_{\rm peak}\) by 10.7 percent. These figures are sensitive to the assumed energies: with 2.5 eV for evaporation, closer to the enthalpy of CrO₃ formation from the oxide, they become about 0.7 and 16 percent. The ratio again stays the same.

Steels that also form other oxides, or that oxidize internally, take up oxygen outside this balance and need an extended one. For the example treated here, the 1 percent window of the gain extends from 155 to 231 h, so individual weighings accurate to 1 percent of the gain cannot tell the maximum from other times in that interval. If the model holds, fitting its mass curve, equations (1) and (4), to readings that extend well beyond this interval on both sides places the maximum better. A parabola is a poor substitute over so wide a range, because the mass rises faster than it falls. Fitted to a range centred roughly on the peak or running later, it places the maximum too late (about 211 h for readings from 50 to 350 h). Fitted to a range reaching mainly to early times, it can place it too early. The main values are in the numerical output below.

## Values computed for the example and the checks

```
atomic mass O, Cr: 15.999, 51.996 u
oxygen mass fraction f of Cr2O3: 0.3158
temperature: 1273 K
growth constant kd: 0.30 um^2/h
evaporation rate ks: 0.010 um/h
oxide density: 5.2 g/cm^3
limiting thickness xL: 30.0 um
time scale tau: 3000 h
thickness at mass peak (ledger): 9.47 um
peak thickness / xL (ledger): 0.3158
time of mass peak: 191 h
t_peak / tau: 0.0637
peak mass gain: 0.876 mg/cm^2
peak gain / (rho xL): 0.0561
oxide evaporated by the peak: 1.91 um
growth rate kd/x at peak: 0.0317 um/h
net thickening rate at peak: 0.0217 um/h
time of return to zero gain: 771 h
thickness / xL at zero gain: 0.5569
final mass loss rate: 3.56 ug/cm^2/h
gain within 1% of peak from 155 to 231 h
x/xL in that window: 0.288 to 0.343
peak thickness / limit for growth k/x^1.2: 0.383
peak thickness / limit for growth k/x^2.0: 0.562
spalled area assumed: 1 %
mass lost by that spall: 0.049 mg/cm^2
spall loss / peak gain: 5.6 %
activation energies growth, evaporation: 2.6, 2.1 eV
furnace error: 10 K
change of xL: +3.6 %
change of t_peak: -10.7 %
ks halved: peak thickness 18.95 um
ks halved: peak time 764 h
alloy diffusivity of Cr: 100 um^2/h
alloy density: 7.7 g/cm^3
alloy Cr content: 22 wt%
sheet thickness: 1.0 mm
diffusion length at peak time: 138 um
surface Cr depletion, early limit: 14.4 %
surface Cr depletion at peak time: 15.6 %
Cr consumed by the peak, per face: 4.05 mg/cm^2
share of the sheet's Cr consumed: 4.8 %
```
